# Squaring the Mean Write Error Underestimates Double Failures in Magnetic Memory

**Comment on the retry argument**

The manuscript considers a 64 Mbit spin-torque memory with write, verify and one retry. It argues: "The array-average write error is $1.4\times10^{-7}$. The two attempts are independent. The probability that both fail is therefore $(1.4\times10^{-7})^2=2.0\times10^{-14}$." The premises can both be true, and the conclusion still does not follow when the bits differ. This comment identifies the faulty step, evaluates the correct average for the spread that the manuscript assumes (lognormal, one decade), and asks how far that spread can be trusted for a real cell.

**1. Independent for each bit, correlated over the array**

Let bit $b$ fail a single write with probability $p_b$, constant in time. Independence of the attempts is a statement about a given bit:

$$P(\text{both fail}\,|\,b)=p_b\,p_b=p_b^2 .$$

The array rate is the average over bits, written $\langle\cdot\rangle$:

$$P(\text{both fail})=\langle p^2\rangle=\langle p\rangle^2+\mathrm{Var}(p).$$

The last form is the definition of the variance. The manuscript's $\langle p\rangle^2$ would hold if the second attempt were made on a freshly drawn bit. It is made on the same bit, so the variance stays. The two results agree only if all bits have the same $p$.

**2. The lognormal array**

Write $p=p_m e^{sz}$, where $p_m$ is the median and $z$ is a standard normal variable labelling the bits. This ignores the limit $p\le1$ for now. The $k$-th moment is

$$\langle p^k\rangle=p_m^k\int\frac{dz}{\sqrt{2\pi}}\,e^{ksz-z^2/2}.$$

Since $ksz-z^2/2=-(z-ks)^2/2+k^2s^2/2$, the remaining Gaussian integrates to one and

$$\langle p^k\rangle=p_m^k\,e^{k^2s^2/2}.$$

Hence $\langle p\rangle^2=p_m^2e^{s^2}$ and $\langle p^2\rangle=p_m^2e^{2s^2}$, so that

$$\frac{\langle p^2\rangle}{\langle p\rangle^2}=e^{s^2}.$$

The median has cancelled: making every bit better by a common factor does not change the ratio. For small $s$ the ratio is about $1+s^2$, and squaring the mean is harmless. A standard deviation of one decade means $s=\ln10=2.303$ and $s^2=5.302$, and the ratio is 201. Half a decade gives 3.8.

With $p_m=10^{-8}$ the numbers are

$$\langle p\rangle=10^{-8}e^{2.651}=1.42\times10^{-7},\qquad \langle p\rangle^2=2.0\times10^{-14},$$

$$\langle p^2\rangle=10^{-16}e^{10.604}=4.0\times10^{-12}.$$

If each of the $6.7\times10^7$ bits is written once, with one retry where needed, the expected number of bits left wrong is $2.7\times10^{-4}$, not $1.35\times10^{-6}$.

**3. Which bits fail twice**

A first failure selects bad bits. Among bits that have failed once, the density of $z$ is proportional to $p\,e^{-z^2/2}$, which by the same square is a unit normal centred at $z=s$. Their median error is therefore $p_me^{s^2}$, and their next attempt fails with probability

$$\frac{\langle p^2\rangle}{\langle p\rangle}=\langle p\rangle e^{s^2}=2.8\times10^{-5},$$

where the manuscript uses $1.4\times10^{-7}$.

Double failures carry the weight $p^2e^{-z^2/2}$, a unit normal centred at $z=2s=4.6$, where $p=4\times10^{-4}$. The share due to bits above $z_c$ is $\Phi(2s-z_c)$, with $\Phi$ the cumulative normal distribution. For $z_c=3$, the worst 0.135 % of the bits cause 94.6 % of the double failures.

A simulation of individual write events tests this reasoning at error rates high enough to count. For 8 million bits with median $3\times10^{-3}$ and a spread of half a decade, 1028 bits failed twice. The average $\langle p^2\rangle$ predicts 1020, and squaring the mean predicts 272. The bits that failed first had a mean $\log_{10}p$ raised by 0.577, against the predicted $s^2/\ln10=0.576$.

**4. Where a decade of spread comes from**

The lognormal law is an assumption about the tail, so it should be compared with a model of the cell. Take a single-domain free layer with unit magnetization $\mathbf m$, anisotropy field $\mathbf B=B_km_z\hat{\mathbf z}$ ($B_k$ in tesla), damping $\alpha$ and gyromagnetic ratio $\gamma>0$. The current drives $\mathbf m$ from $+\hat{\mathbf z}$ towards $-\hat{\mathbf z}$:

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B-\alpha\gamma\,\mathbf m\times(\mathbf m\times\mathbf B)+\gamma a\,\mathbf m\times(\mathbf m\times\hat{\mathbf z}),\qquad a=\frac{\hbar\eta I}{2eM_sV}.$$

Here $\eta$ is the torque efficiency, $M_s$ the magnetization and $V$ the volume. The precession term has no $z$ component, and $-\mathbf m\times(\mathbf m\times\hat{\mathbf z})=\hat{\mathbf z}-m_z\mathbf m$ has the $z$ component $1-m_z^2$. Thus

$$\dot m_z=\gamma(\alpha B_km_z-a)(1-m_z^2).$$

The state $m_z=1$ becomes unstable at $a=\alpha B_k$, that is, at $I_c=2e\alpha B_kM_sV/(\hbar\eta)$. With $i=I/I_c$, $\tau=\alpha\gamma B_kt$ and $m_z=\cos\theta$,

$$\frac{d\theta}{d\tau}=(i-\cos\theta)\sin\theta .$$

*Time to the equator.* From $m_z=x_0=\cos\theta_0$ to $m_z=0$,

$$\tau=\int_0^{x_0}\!\frac{dx}{(i-x)(1-x^2)}=-\frac{\ln(1-x_0)}{2(i-1)}+\frac{\ln(1+x_0)}{2(i+1)}+\frac{1}{i^2-1}\ln\frac{i-x_0}{i},$$

because the partial fractions of the integrand are $\frac{1}{2(i-1)(1-x)}+\frac{1}{2(i+1)(1+x)}-\frac{1}{(i^2-1)(i-x)}$. For small $\theta_0$, put $1-x_0=\theta_0^2/2$, $1+x_0=2$ and $i-x_0=i-1$, and multiply by $2(i-1)$. Collecting the logarithms gives

$$\theta_0^2e^{2(i-1)\tau}=C(i),\qquad C=2^{2i/(i+1)}\left(\frac{i-1}{i}\right)^{2/(i+1)}.$$

A bit switches if its linearly extrapolated $\theta^2$ at the end of the pulse exceeds $C$.

*Thermal noise.* Near the pole each transverse component grows at rate $i-1$, so $d\langle\theta^2\rangle_T/d\tau=2(i-1)\langle\theta^2\rangle_T+D$, with $\langle\cdot\rangle_T$ a thermal average. Let $\Delta$ be the energy barrier divided by $k_BT$. At $i=0$ the Boltzmann weight $e^{-\Delta\theta^2}\theta\,d\theta$ gives $\langle\theta^2\rangle_T=1/\Delta$, which requires $D=2/\Delta$. The noise is taken to be unchanged by the current. The sum $\langle\theta^2\rangle_T+1/[\Delta(i-1)]$ then grows as $e^{2(i-1)\tau}$ from its initial value $i/[\Delta(i-1)]$, so

$$\langle\theta^2\rangle_T=\frac{i\,e^{2(i-1)\tau}-1}{\Delta(i-1)}.$$

Two equal Gaussian components give $P(\theta^2<C)=1-e^{-C/\langle\theta^2\rangle_T}$, and therefore

$$p=1-\exp\left[-\frac{C\Delta(i-1)}{i\,e^{2(i-1)\tau}-1}\right].$$

*Numbers.* The cell has a diameter of 38 nm, a thickness of 1.5 nm, $M_s=1.0$ MA/m, $B_k=0.3$ T, $\alpha=0.01$ and $\eta=0.6$. At 300 K this gives $\Delta=61.6$ and $I_c=25.8$ µA. A 20 ns pulse has $\tau=10.57$. A median error of $10^{-8}$ then needs $i=2.06$, or 53 µA. Integrating the vector equation from 0.01 rad at this current gives 8.678 ns to the equator, as does the formula. The nonlinear Fokker-Planck equation gives $p\approx8.8\times10^{-9}$, about 12 % below the formula; mesh refinement changes this value by less than 1 %.

For small $p$ and $i\,e^{2(i-1)\tau}\gg1$,

$$\ln p\simeq\ln\frac{C\Delta(i-1)}{i}-2(i-1)\tau .$$

Let $I_c$ rise by a small fraction $\epsilon$ at fixed current and fixed $\tau$, as happens when the torque efficiency $\eta$ falls. Then $i$ falls by $i\epsilon$, and the exponent raises $\ln p$ by $2i\tau\epsilon=43.5\,\epsilon$. One decade thus needs $\epsilon\approx2.303/43.5=5.3\,\%$. In the full formula the prefactor and the curvature raise this to 5.9 % for a single bit, and a normal spread of about 5.5 % in $I_c$ gives $\log_{10}p$ a standard deviation of one decade. If $I_c$ rises through $\alpha$ or $B_k$ instead, $\tau$ rises by the same fraction and $i\tau$ is unchanged, so the exponent raises $\ln p$ by only $2\tau\epsilon$ and a larger spread is needed.

**5. The factor depends on the tail**

The same 5.5 % can be distributed in different ways. The following factors use the approximate formula for $p$ and hold $\tau$, the current, $\Delta$ and the error of the central bit fixed, and each distribution has a standard deviation of one decade in $p$.

- Normal $I/I_c$: 120.
- Normal $\ln I_c$: 37.5.
- Normal $I_c$: 19.

In the second case $i=i_0e^{-\delta z}$, and the exponent contributes $-2\tau i_0e^{-\delta z}=-2\tau i_0(1-\delta z+\delta^2z^2/2-\dots)$. The quadratic term lowers $\ln p$ in the tail that supplies the double failures. In the first case the exponent is linear in $z$, so the departure from 201 comes from the prefactor $C(i)\,(i-1)/i$, whose logarithm is concave in $i$. The logarithms of $C(i)$ and of $(i-1)/i$ are each concave for $i>1$.

The value 201 therefore belongs to the exact lognormal law. For these three distributions the approximate formula still makes the manuscript's method wrong by a factor of 19 to 120, but a measured standard deviation alone does not fix the factor. For a bad bit with $i\approx1.5$ the Fokker-Planck error is about 27 % below the formula, against 12 % for the median bit, so these factors are themselves approximate: with the Fokker-Planck error in place of the formula they become about 111, 36 and 19. A spread in damping, anisotropy field or diameter also changes $\tau$ or $\Delta$ and needs its own calculation.

**6. Further conditions**

*Upper limit on $p$.* Imposing $p\le1$ leaves the factor at 200.7 here, because the weight of the double failures is centred 3.4 decades below one and has a standard deviation of one decade, so very little of it reaches the limit. A moderately larger spread brings the limit into play: at the same median, 1.3 decades would give a factor of about 7800 without the limit and 4900 with it. The median matters less: raising it to $10^{-6}$ at a spread of one decade lowers the factor only to 189.

*Finite arrays.* A 64 Mbit array has on average 138 bits above $z=4.6$; a 1 Mbit array has 2.2. Sampled lognormal arrays of 64 Mbit have a median factor of 182, with 5 % and 95 % points at 154 and 293 in a sample of 1500 arrays (the 95 % points here and below are uncertain by about 5 %; a larger sample puts this one near 280). For 1 Mbit the median is 139 and the range is 98 to 370. The value 201 is the ratio of ensemble averages, and a typical array lies below it.

*Memory between attempts.* For the median bit, the Fokker-Planck solution gives a joint failure probability of $0.019\,p^2$ with no pause, $0.12\,p^2$ after 2 ns and $1.000\,p^2$ after 30 ns. The first value can be understood: two adjoining pulses act as one of length $2\tau$. With $K=C\Delta(i-1)/i\approx52$, the joint probability is $Ke^{-4(i-1)\tau}$, while $p^2=K^2e^{-4(i-1)\tau}$. The ratio is $1/K\approx0.019$. Independence thus requires a pause long enough for the failed bit to return to equilibrium.

*Stuck bits.* One bit with $p=1$ adds $1/N=1.5\times10^{-8}$ to $\langle p^2\rangle$ in an array of $N$ bits, about 3700 times the lognormal value. The analysis applies after such bits have been repaired.

**7. Relation to real devices**

The parameters are rough typical values for perpendicular CoFeB/MgO cells. With a resistance-area product of 8 Ω µm² in the low-resistance state, the barrier carries 0.38 V. If the high-resistance state has twice the resistance, the same current needs 0.75 V there, which leaves much less margin to the roughly 1 V at which breakdown becomes a concern for short pulses. At 358 K, with the magnetic parameters and the current held fixed, the approximate formula lowers the median error to $8.4\times10^{-9}$, since $p\propto\Delta\propto1/T$. In a real layer $M_s$ and $B_k$ also change with temperature, which shifts $i$. Real cells may reverse non-uniformly, and their resistance varies from bit to bit; neither effect is computed here. For a repaired array with a sufficient pause and a fixed spread of one decade in $p$, the three tail shapes of Section 5 lower the factor from 201 to between 19 and 120 in the approximate formula. The width of the spread is also important: half a decade gives only 3.8 for the lognormal law.

**8. Requested revision**

The manuscript should estimate $\langle p^2\rangle$ from repeated writes of the same bits. If a bit fails $k$ times in $n$ independent writes, $k(k-1)$ counts the ordered pairs of distinct failed attempts. There are $n(n-1)$ possible pairs, each failing with probability $p_b^2$, so $k(k-1)/[n(n-1)]$ has the expectation $p_b^2$. Its average over the array estimates the required rate without assuming a lognormal tail. For the lognormal example and $n=1000$, the expected number of unordered failed pairs is $\tfrac12(1000)(999)(2.7\times10^{-4})\approx135$. Pairs from the same bad bit are correlated, so the statistical error is larger than for 135 independent events. The numerical output below lists the main values used in this comment.

## Computed results

```
Diameter 38 nm, thickness 1.5 nm
Magnetization 1.0 MA/m, anisotropy field 0.3 T
Damping 0.01, torque efficiency 0.6
Resistance-area product 8 ohm um2
Pulse 20 ns, temperature 300 K
Barrier/kT 61.6; pulse in reduced time 10.57
Reduced time unit 1.89 ns
Critical current 25.8 uA; write current 53.2 uA
Overdrive I/Ic 2.059; barrier voltage 0.38 V
Squared critical angle C 1.646 rad2
Time 0.01 rad to equator: vector 8.678 ns, formula 8.678 ns
Median write error: formula 1.00e-08, Fokker-Planck 8.81e-09
Spread s = 2.3026 (one decade); s^2 = 5.3019
Mean write error <p> 1.417e-07
Wrong double-failure rate <p>^2 2.007e-14
True double-failure rate <p^2> 4.029e-12
Factor exp(s^2) 200.7; with cap p<=1 200.7
Factor for half a decade 3.76
Second failure given a first 2.844e-05
Bits in array 67108864
Double failures per array write: wrong 1.35e-06, true 2.70e-04
Centre of p^2 weight: z = 4.605, p = 4.03e-04
Bits above that z: 138 in 64 Mbit, 2.2 in 1 Mbit
Bits above z=3: 0.135 % of bits, 94.6 % of double failures
Event simulation: 8000000 bits, median 3e-03, half a decade
  double failures: counted 1028, <p^2> 1020, <p>^2 272
  shift of failed bits: counted 0.577, formula 0.576 decades
64 Mbit array factor, 5/50/95 %: 154 / 182 / 293
1 Mbit array factor, 5/50/95 %: 98 / 139 / 370
Tail from normal I/Ic: spread 5.58 %, factor 119.8
Tail from normal ln Ic: spread 5.56 %, factor 37.5
Tail from normal Ic: spread 5.50 %, factor 19.3
Pause 0 ns: joint failure / p^2 for one bit 0.0188
Pause 2 ns: joint failure / p^2 for one bit 0.1173
Pause 30 ns: joint failure / p^2 for one bit 1.0000
One stuck bit adds 1.49e-08, or 3699 times <p^2>
Median write error at 358 K 8.38e-09
```
